# Half-Integer Pseudorotation in the Linear E x e Jahn-Teller Model: test program

```python
"""Linear E x e Jahn-Teller model: sign change and half-odd pseudorotation.

Result under test: real adiabatic states acquire (-1)**w on a loop winding
w times around the conical intersection; the nuclear motion then has angular
quantum numbers j = +-1/2, +-3/2, ... , and for strong coupling k
    E_j = -k^2/2 + 1/2 + j^2/(2 k^2) + 3 j^2/(4 k^4) + O(k^-6).
H = -(1/2) Laplacian + rho^2/2 + k (Qx sigma_z + Qy sigma_x).
Energies are in hbar*omega, coordinates in oscillator lengths.
J = -i d/dphi + sigma_y/2 is the conserved vibronic angular momentum.
"""
import numpy as np
import scipy.sparse as sp
from scipy.linalg import eigh
from scipy.sparse.linalg import eigsh

SX = np.array([[0.0, 1.0], [1.0, 0.0]])
SY = np.array([[0.0, -1.0j], [1.0j, 0.0]])
SZ = np.diag([1.0, -1.0])


def loop_states(center, turns, points):
    """Numerical electronic eigenvectors on a deformed closed loop."""
    t = 2 * np.pi * turns * np.arange(points) / points
    radius = 1 + 0.3 * np.cos(3 * t)
    qx, qy = center + radius * np.cos(t), radius * np.sin(t)
    matrices = qx[:, None, None] * SZ + qy[:, None, None] * SX
    vectors = np.linalg.eigh(matrices)[1]
    return vectors[:, :, 0], vectors[:, :, 1]


def transport(center, turns):
    """Return sign of lower state and |circulation| of derivative coupling."""
    lower, upper = loop_states(center, turns, 4000)
    lower = np.vstack([lower, lower[:1]])
    upper = np.vstack([upper, upper[:1]])
    first = lower[0].copy()
    circulation = 0.0
    for i in range(1, len(lower)):
        for states in (lower, upper):
            if states[i] @ states[i - 1] < 0:
                states[i] *= -1
        circulation += lower[i - 1] @ upper[i]
    return int(np.rint(lower[-1] @ first)), abs(circulation)


def ring_squares(center, rng):
    """Lowest values of 2E for a unit-radius rotor carried by the lower state.

    Only signs of neighbouring overlaps enter; each eigenvector sign is random.
    """
    points = 400
    lower, _ = loop_states(center, 1, points)
    lower = lower * rng.choice([-1.0, 1.0], size=points)[:, None]
    step = 2 * np.pi / points
    ring = np.eye(points) / step**2
    for i in range(points):
        n = (i + 1) % points
        ring[i, n] = ring[n, i] = -np.sign(lower[i] @ lower[n]) / (2 * step**2)
    return 2 * np.linalg.eigvalsh(ring)[:5]


def vibronic_operators(k, nmax):
    """H and J in a Cartesian oscillator basis with nx + ny <= nmax."""
    size = nmax + 1
    a = sp.diags(np.sqrt(np.arange(1.0, size)), 1, format="csr")
    one = sp.identity(size, format="csr")
    keep = np.array([x * size + y for x in range(size)
                     for y in range(size - x)])

    def restrict(op):
        return op.tocsr()[keep][:, keep]

    qx = restrict(sp.kron(a + a.T, one)) / np.sqrt(2)
    qy = restrict(sp.kron(one, a + a.T)) / np.sqrt(2)
    angular = 1j * restrict(sp.kron(a, a.T) - sp.kron(a.T, a))
    quanta = sp.diags((keep // size + keep % size + 1).astype(float))
    h = sp.kron(quanta, np.eye(2)) + k * (sp.kron(qx, SZ) + sp.kron(qy, SX))
    j = sp.kron(angular, np.eye(2)) + sp.kron(sp.identity(len(keep)), SY / 2)
    return h.tocsr(), j.tocsr()


def labelled_levels(k, nmax, pairs):
    """Diagonalize H, measure J in each pair, keep lowest level for each |j|."""
    h, j = vibronic_operators(k, nmax)
    commutator = abs(h @ j - j @ h).max()
    energy, vec = eigh(h.toarray(), subset_by_index=[0, 2 * pairs - 1])
    result, splitting = {}, 0.0
    for p in range(pairs):
        pair = vec[:, 2 * p:2 * p + 2]
        values = np.linalg.eigvalsh(pair.T @ (j @ pair))
        twice = int(np.rint(2 * values[1]))
        assert twice % 2 == 1
        assert np.allclose(values, [-twice / 2, twice / 2], atol=1e-7)
        splitting = max(splitting, energy[2 * p + 1] - energy[2 * p])
        result.setdefault(twice / 2, energy[2 * p])
    return result, commutator, splitting, h.shape[0]


def radial_level(j, k, coupled):
    """Lowest radial eigenvalue, with both sheets or with the lower one only."""
    step = 0.005
    rho = step * np.arange(1, int((k + 7) / step))
    side = -0.5 / step**2 * np.ones(len(rho) - 1)
    kinetic = sp.diags([side, np.ones(len(rho)) / step**2, side], [-1, 0, 1])
    common = rho**2 / 2 + j**2 / (2 * rho**2)
    lower = kinetic + sp.diags(common - k * rho)
    if coupled:
        upper = kinetic + sp.diags(common + k * rho)
        # A constant phase on one sheet makes the sigma_y coupling real.
        mixing = sp.diags(j / (2 * rho**2))
        matrix = sp.bmat([[upper, mixing], [mixing, lower]])
    else:
        matrix = lower
    return eigsh(matrix.tocsc(), k=1, sigma=-k**2 / 2,
                 return_eigenvectors=False)[0]


# Geometry: the sign and circulation depend on winding, not on loop shape.
print("Lower-state sign and |coupling circulation| (rad):")
for name, center, turns in (("enclosing, one turn", 0.0, 1),
                            ("enclosing, two turns", 0.0, 2),
                            ("not enclosing", 3.0, 1)):
    sign, circulation = transport(center, turns)
    winding = turns if center == 0.0 else 0
    assert sign == (-1)**winding
    assert abs(circulation - np.pi * winding) < 1e-4
    print(f"  {name}: sign {sign:+d}, circulation {circulation:.5f}")

rng = np.random.default_rng(7)
enclosed = ring_squares(0.0, rng)
outside = ring_squares(3.0, rng)
assert np.allclose(enclosed, [0.25, 0.25, 2.25, 2.25, 6.25], atol=2e-3)
assert np.allclose(outside, [0, 1, 1, 4, 4], atol=2e-3)
print("Ring rotor j^2, enclosing (dimensionless):", np.round(enclosed, 3))
print("Ring rotor j^2, not enclosing (dimensionless):",
      np.round(np.abs(outside), 3))

# Full vibronic problem: no adiabatic states or angular boundary condition.
k_strong, k_weak = 4.0, 0.5
full, commutator, splitting, dimension = labelled_levels(k_strong, 36, 5)
assert sorted(full) == [0.5, 1.5, 2.5, 3.5, 4.5]
assert commutator < 1e-10 and splitting < 1e-8
print(f"Strong coupling k (dimensionless): {k_strong:.1f}")
print(f"Trough radius (oscillator lengths): {k_strong:.1f}")
print(f"Jahn-Teller energy k^2/2 (hbar omega): {k_strong**2 / 2:.3f}")
print(f"Full basis dimension (states): {dimension}")
print(f"Largest element of [H,J] (hbar omega): {commutator:.1e}")
print(f"Largest splitting within +-j pairs (hbar omega): {splitting:.1e}")
print("Levels (hbar omega): |j|, full, coupled radial, one sheet, k^-4 law")
for j, exact in full.items():
    coupled = radial_level(j, k_strong, True)
    single = radial_level(j, k_strong, False)
    law = (-k_strong**2 / 2 + 0.5 + j**2 / (2 * k_strong**2)
           + 3 * j**2 / (4 * k_strong**4))
    # Grid error is about step^2/32, plus a small error at the origin.
    assert abs(coupled - exact) < 5e-6
    assert 0 < single - exact < 2e-3
    print(f"  {j:.1f}  {exact:.6f}  {coupled:.6f}  {single:.6f}  {law:.6f}")

print("Wrong periodic choice, one-sheet levels (hbar omega):")
for integer in (0, 1, 2):
    wrong = radial_level(integer, k_strong, False)
    assert min(abs(wrong - value) for value in full.values()) > 5e-3
    print(f"  j = {integer}: {wrong:.6f}")

gap1, gap2 = full[1.5] - full[0.5], full[2.5] - full[1.5]
assert abs(gap2 / gap1 - 2) < 0.1
print(f"Strong gap 1/2 to 3/2 (hbar omega): {gap1:.6f}")
print(f"Leading-law gap 1/k^2 (hbar omega): {1 / k_strong**2:.6f}")
print(f"Strong gap 3/2 to 5/2 (hbar omega): {gap2:.6f}")
print(f"Strong gap ratio (dimensionless): {gap2 / gap1:.4f}")

# The symmetry survives at weak coupling, but the rotor energy law does not.
weak, commutator, splitting, _ = labelled_levels(k_weak, 20, 6)
assert commutator < 1e-10 and splitting < 1e-8
weak1, weak2 = weak[1.5] - weak[0.5], weak[2.5] - weak[1.5]
assert 0.8 < weak2 / weak1 < 1.4
print(f"Weak coupling k (dimensionless): {k_weak:.1f}")
for j in (0.5, 1.5, 2.5):
    print(f"  lowest weak level, |j| = {j:.1f} (hbar omega): {weak[j]:.6f}")
print(f"Weak gap ratio (dimensionless): {weak2 / weak1:.4f}")

# Isolate the first correction to the rigid-rotor energy at larger k.
k_large, j_test = 10.0, 1.5
remainder = (radial_level(j_test, k_large, True) + k_large**2 / 2 - 0.5
             - j_test**2 / (2 * k_large**2))
predicted = 3 * j_test**2 / (4 * k_large**4)
assert abs(remainder / predicted - 1) < 0.1
print(f"Correction test: k = {k_large:.1f}, |j| = {j_test:.1f} (dimensionless)")
print(f"  computed remainder (hbar omega): {remainder:.4e}")
print(f"  k^-4 prediction (hbar omega): {predicted:.4e}")
print("all assertions hold")
```

Running it gives:

```
Lower-state sign and |coupling circulation| (rad):
  enclosing, one turn: sign -1, circulation 3.14159
  enclosing, two turns: sign +1, circulation 6.28318
  not enclosing: sign +1, circulation 0.00000
Ring rotor j^2, enclosing (dimensionless): [0.25  0.25  2.25  2.25  6.249]
Ring rotor j^2, not enclosing (dimensionless): [0. 1. 1. 4. 4.]
Strong coupling k (dimensionless): 4.0
Trough radius (oscillator lengths): 4.0
Jahn-Teller energy k^2/2 (hbar omega): 8.000
Full basis dimension (states): 1406
Largest element of [H,J] (hbar omega): 1.1e-13
Largest splitting within +-j pairs (hbar omega): 1.1e-14
Levels (hbar omega): |j|, full, coupled radial, one sheet, k^-4 law
  0.5  -7.491331  -7.491332  -7.491318  -7.491455
  1.5  -7.422888  -7.422889  -7.422773  -7.423096
  2.5  -7.290275  -7.290275  -7.289995  -7.286377
  3.5  -7.100154  -7.100155  -7.099685  -7.081299
  4.5  -6.859685  -6.859686  -6.859029  -6.807861
Wrong periodic choice, one-sheet levels (hbar omega):
  j = 0: -7.500001
  j = 1: -7.465427
  j = 2: -7.364024
Strong gap 1/2 to 3/2 (hbar omega): 0.068443
Leading-law gap 1/k^2 (hbar omega): 0.062500
Strong gap 3/2 to 5/2 (hbar omega): 0.132614
Strong gap ratio (dimensionless): 1.9376
Weak coupling k (dimensionless): 0.5
  lowest weak level, |j| = 0.5 (hbar omega): 0.773787
  lowest weak level, |j| = 1.5 (hbar omega): 1.608209
  lowest weak level, |j| = 2.5 (hbar omega): 2.470845
Weak gap ratio (dimensionless): 1.0338
Correction test: k = 10.0, |j| = 1.5 (dimensionless)
  computed remainder (hbar omega): 1.6932e-04
  k^-4 prediction (hbar omega): 1.6875e-04
all assertions hold
```
